# Natoli's rule from the diatomic scattering determinant, and where it fails: test program

```python
"""
Natoli's rule for two identical spherical scatterers a distance R apart.
Claim: zeros of the multiple-scattering determinant have k*R = constant when
the phase shifts are fixed, so (E-V0)*R^2 is constant, E-V0 = hbar^2 k^2/2m.
For s waves with varying phase: dln(k)/dln(R) = -1/(1-q),
q = [x/(1-i*x)] * (dT/dk)/T / R, x = k*R, T = i*sin(delta)*exp(i*delta).
Lengths in angstrom, k in 1/angstrom, energies in eV above V0.
A scatterer is (a, K0^2, beta): well radius, well depth divided by hbar^2/2m,
and strength of a thin repulsive shell at r=a (jump of the log derivative).
Parity -1 means a wave odd under inversion through the bond midpoint.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spherical_jn, spherical_yn, lambertw, eval_legendre

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e20   # eV angstrom^2
PARITY = -1
DISTANCES = (1.2, 1.6, 2.0)
LTOP = 3
nodes, weights = np.polynomial.legendre.leggauss(60)
LEG = np.array([eval_legendre(l, nodes) for l in range(2 * LTOP + 1)])
TRIPLE = 0.5 * np.einsum('ai,bi,ci,i->abc', LEG, LEG, LEG, weights)


def hankel(l, z, derivative=False):
    return (spherical_jn(l, z, derivative=derivative)
            + 1j * spherical_yn(l, z, derivative=derivative))


def structure(x, lmax):
    """Coefficients of j_l about atom 2 in the wave h_l' from atom 1."""
    x = complex(x)
    h = [hankel(l, x) for l in range(2 * lmax + 1)]
    g = np.zeros((lmax + 1, lmax + 1), complex)
    for l in range(lmax + 1):
        for lp in range(lmax + 1):
            for q in range(abs(l - lp), l + lp + 1, 2):
                sign = (-1) ** ((l + q - lp) // 2)
                g[l, lp] += sign * (2 * q + 1) * h[q] * TRIPLE[l, lp, q]
            g[l, lp] *= np.sqrt((2 * l + 1) * (2 * lp + 1))
    return g


def matching(l, k, scatterer):
    """Outer log derivative at r=a, and Wronskian-like matching terms."""
    a, depth, beta = scatterer
    k = complex(k)
    K = np.sqrt(depth + k * k)
    gamma = (K * spherical_jn(l, K * a, derivative=True)
             / spherical_jn(l, K * a) + beta)
    out = gamma * hankel(l, k * a) - k * hankel(l, k * a, True)
    reg = (gamma * spherical_jn(l, k * a)
           - k * spherical_jn(l, k * a, derivative=True))
    return gamma, out, reg


def t_value(l, k, scatterer):
    _, out, reg = matching(l, k, scatterer)
    return -reg / out


def ms_matrix(k, R, scatterer, lmax):
    """Parity block; the s row is scaled by -out, which cancels the pole of T."""
    g = structure(k * R, lmax)
    M = np.zeros_like(g)
    for l in range(lmax + 1):
        _, out, reg = matching(l, k, scatterer)
        row = -PARITY * (-1) ** l * g[l]
        if l == 0:
            M[l] = row * reg
            M[l, l] -= out
        else:
            M[l] = row * (-reg / out)
            M[l, l] += 1
    return M


def newton(f, k):
    k = complex(k)
    for _ in range(80):
        h = 1e-6 * abs(k)
        step = f(k) * 2 * h / (f(k + h) - f(k - h))
        k -= step
        if abs(step) < 1e-11 * abs(k):
            return k
    raise AssertionError("pole search did not converge")


def pole(R, scatterer, guess, lmax=0):
    return newton(lambda k: np.linalg.det(ms_matrix(k, R, scatterer, lmax)),
                  guess)


def energy(k):
    return C * k * k


# --- Re-expansion coefficients against quadrature of the displaced wave ---
for k, R in ((1.1, 1.5), (2.2, 0.75)):          # same k*R, different k and R
    r = 0.3 * R
    r1 = np.sqrt(r * r + R * R + 2 * r * R * nodes)
    c1 = (r * nodes + R) / r1
    g = structure(k * R, 2)
    for l in range(3):
        for lp in range(3):
            wave = np.sqrt(2 * lp + 1) * eval_legendre(lp, c1) * hankel(lp, k * r1)
            direct = (0.5 * np.sqrt(2 * l + 1) * np.sum(weights * LEG[l] * wave)
                      / spherical_jn(l, k * r))
            assert abs(direct - g[l, lp]) < 1e-9 * (1 + abs(direct))


# --- Frozen s phase: Lambert function against the two-site determinant ---
def frozen_x(delta):
    T = 1j * np.sin(delta) * np.exp(1j * delta)
    branch = -1 if T.imag >= 0 else 0
    return complex(1j * lambertw(-PARITY * T, branch))


for delta in (np.pi / 2, 1.2):
    for R in DISTANCES:
        def two_site(k):
            hop = np.exp(1j * k * R) / (k * R)
            d = 1 / np.tan(delta) - 1j
            return np.linalg.det(np.array([[d, -hop], [-hop, d]]))
        root = newton(two_site, 1.05 * frozen_x(delta) / R)
        assert abs(root * R - frozen_x(delta)) < 1e-8
X = frozen_x(np.pi / 2)
slope_X = X * 1j / (1 - 1j * X)                  # dX/d(delta) at delta=pi/2
numeric_slope = (frozen_x(np.pi / 2) - frozen_x(np.pi / 2 - 1e-5)) / 1e-5
assert abs(slope_X - numeric_slope) < 1e-4

print(f"hbar^2/2m = {C:.5f} eV A^2")
print(f"Frozen delta=pi/2: X = {X.real:.5f} {X.imag:+.5f} i")
print(f"dX/ddelta = {slope_X.real:.4f} {slope_X.imag:+.4f} i")
print(f"Re(E-V0)R^2 = {energy(X).real:.4f} eV A^2")
print(f"Half-width times R^2 = {-energy(X).imag:.4f} eV A^2")
for R in DISTANCES:
    e = energy(X / R)
    print(f"frozen R={R:.1f} A: E={e.real:.4f} eV, half-width={-e.imag:.4f} eV")


def inverse_gain(x, T):
    return abs(1 - PARITY * T * hankel(0, x)) ** 2


peak = minimize_scalar(lambda x: inverse_gain(x, -1.0), bounds=(1.0, 2.2),
                       method='bounded', options={'xatol': 1e-9})
x_peak = brentq(lambda x: x * x * np.cos(x) - x * np.sin(x) + 1, 1.2, 1.6)
assert abs(peak.x - x_peak) < 1e-5
print(f"Frozen real-axis peak: kR={x_peak:.4f}, gain={1/peak.fun:.3f}")
print(f"Frozen real-axis peak: E R^2={C*x_peak**2:.4f} eV A^2")

# --- Two scatterers with real energy-dependent phases ---
radius = 0.4
smooth = (radius, (np.pi / (2 * radius)) ** 2, 0.0)
beta = 50.0
E_tuned = 8.0
k_tuned = np.sqrt(E_tuned / C)
K_res = brentq(lambda y: np.cos(y) + beta * radius * np.sin(y) / y,
               2.0, np.pi) / radius
resonant = (radius, K_res**2 - k_tuned**2, beta)
k_atom = newton(lambda k: matching(0, k, resonant)[1], k_tuned - 0.05j)
assert k_atom.imag < 0 and abs(energy(k_atom).real - E_tuned) < 2
print(f"Well radius = {radius:.2f} A; shell strength = {beta:.1f} 1/A")
print(f"Smooth well depth = {C*smooth[1]:.3f} eV")
print(f"Resonant well depth = {C*resonant[1]:.3f} eV")
print(f"Isolated-atom pole: E={energy(k_atom).real:.4f} eV, "
      f"half-width={-energy(k_atom).imag:.4f} eV")

ratios = {}
slopes = {}
for name, sc in (("smooth", smooth), ("resonant", resonant)):
    s_poles, full_poles = {}, {}
    for R in DISTANCES:
        guess = X / R if name == "smooth" else k_atom
        s_poles[R] = pole(R, sc, guess)
        full_poles[R] = pole(R, sc, s_poles[R], 2)
        assert s_poles[R].real > 0 and s_poles[R].imag < 0
        es, ef = energy(s_poles[R]), energy(full_poles[R])
        print(f"{name} R={R:.1f} A, s only: E={es.real:.4f} eV, "
              f"half-width={-es.imag:.4f} eV")
        print(f"   E R^2: s only {es.real*R*R:.4f}, "
              f"l<=2 {ef.real*R*R:.4f} eV A^2")
        if name == "smooth":
            k3 = pole(R, sc, full_poles[R], 3)
            assert abs(k3 / full_poles[R] - 1) < 5e-3

    # Rebuild the wave from both centres and test matching on one sphere.
    R = 1.6
    k = full_poles[R]
    B = np.linalg.svd(ms_matrix(k, R, sc, 2))[2][-1].conj()

    def projected(r):
        r1 = np.sqrt(r * r + R * R + 2 * r * R * nodes)
        c1 = (r * nodes + R) / r1
        psi = sum(np.sqrt(2 * l + 1) * B[l]
                  * (eval_legendre(l, c1) * hankel(l, k * r1)
                     + PARITY * (-1) ** l * LEG[l] * hankel(l, k * r))
                  for l in range(3))
        return np.array([0.5 * np.sum(weights * LEG[l] * psi) for l in range(3)])

    h = 1e-5
    logder = ((projected(radius + h) - projected(radius - h))
              / (2 * h * projected(radius)))
    for l in range(3):
        gamma = matching(l, k, sc)[0]
        assert abs(logder[l] - gamma) < 1e-5 * (1 + abs(gamma))

    # Freeze all phases at R=1.6 and move the atoms: the rule must return.
    T_fixed = np.array([t_value(l, k, sc) for l in range(3)])
    signs = np.array([(-1) ** l for l in range(3)])
    for R_new in (1.2, 2.0):
        def frozen_det(q):
            g = structure(q * R_new, 2)
            return np.linalg.det(np.eye(3) - PARITY * (signs * T_fixed)[:, None] * g)
        moved = newton(frozen_det, 1.02 * k * R / R_new)
        assert abs(moved * R_new / (k * R) - 1) < 1e-8
        print(f"{name}, phases frozen at 1.6 A, R={R_new:.1f} A: "
              f"E={energy(moved).real:.4f} eV")

    # Corrected law against finite differences of the tracked s-wave pole.
    k = s_poles[R]
    h = 1e-5
    dlnT = ((t_value(0, k + h, sc) - t_value(0, k - h, sc))
            / (2 * h * t_value(0, k, sc)))
    q = k * R / (1 - 1j * k * R) * dlnT / R
    law = -1 / (1 - q)
    step = 1e-3
    kp = pole(R * np.exp(step), sc, k)
    km = pole(R * np.exp(-step), sc, k)
    tracked = np.log(kp / km) / (2 * step)
    assert abs(law - tracked) < 2e-5
    exponent = -2 * (energy(k) * law).real / energy(k).real
    direct_exponent = -np.log(energy(kp).real / energy(km).real) / (2 * step)
    assert abs(exponent - direct_exponent) < 1e-4
    kr = k.real
    dT = (t_value(0, kr + h, sc) - t_value(0, kr - h, sc)) / (2 * h)
    slopes[name] = (dT / (1j * (1 + 2 * t_value(0, kr, sc)))).real
    print(f"{name} at 1.6 A: q={q.real:.4f} {q.imag:+.4f} i")
    print(f"   ddelta/dk at Re k = {slopes[name]:.4f} A")
    print(f"   local exponent -dlnE/dlnR = {exponent:.4f} (rule: 2)")
    ratios[name] = [energy(p[1.2]).real / energy(p[2.0]).real
                    for p in (s_poles, full_poles)]
    print(f"   E(1.2)/E(2.0): s only {ratios[name][0]:.4f}, "
          f"l<=2 {ratios[name][1]:.4f}")

rule_ratio = (2.0 / 1.2) ** 2
print(f"Natoli prediction for E(1.2)/E(2.0) = {rule_ratio:.4f}")
assert all(abs(r / rule_ratio - 1) < 0.2 for r in ratios["smooth"])
assert all(r < 1.3 for r in ratios["resonant"])
assert abs(slopes["smooth"]) < 1.6 < slopes["resonant"]

# --- Real-energy peak for the smooth scatterer ---
peak_products = []
for R in DISTANCES:
    result = minimize_scalar(
        lambda x: inverse_gain(x, t_value(0, x / R, smooth)),
        bounds=(1.0, 2.2), method='bounded', options={'xatol': 1e-9})
    assert 1.05 < result.x < 2.15
    peak_products.append(C * result.x**2)
    print(f"smooth real-axis peak R={R:.1f} A: E={C*(result.x/R)**2:.4f} eV, "
          f"E R^2={peak_products[-1]:.4f} eV A^2")
assert max(peak_products) / min(peak_products) < 1.2

# --- Small-radius limit at fixed K0*a = pi/2: deviation from exponent 2 is linear in a/R ---
R, small, step = 1.6, 0.02, 1e-3
tiny = (small, (np.pi / (2 * small)) ** 2, 0.0)
kp = pole(R * np.exp(step), tiny, X / R)
km = pole(R * np.exp(-step), tiny, X / R)
deviation = -np.log(energy(kp).real / energy(km).real) / (2 * step) - 2
coefficient = 2 * (X * X * slope_X * (-0.5)).real / (X * X).real
assert abs(deviation / (coefficient * small / R) - 1) < 0.05
print(f"Small quarter-wave well law: exponent-2 = {coefficient:.4f} * a/R")
print(f"Test a={small:.2f} A, R={R:.1f} A: exponent-2 = {deviation:.6f}")

print("ALL CHECKS PASSED")
```

It prints:

```
hbar^2/2m = 3.80998 eV A^2
Frozen delta=pi/2: X = 1.33724 -0.31813 i
dX/ddelta = -0.6974 +0.5935 i
Re(E-V0)R^2 = 6.4274 eV A^2
Half-width times R^2 = 3.2417 eV A^2
frozen R=1.2 A: E=4.4635 eV, half-width=2.2512 eV
frozen R=1.6 A: E=2.5107 eV, half-width=1.2663 eV
frozen R=2.0 A: E=1.6069 eV, half-width=0.8104 eV
Frozen real-axis peak: kR=1.3824, gain=9.793
Frozen real-axis peak: E R^2=7.2808 eV A^2
Well radius = 0.40 A; shell strength = 50.0 1/A
Smooth well depth = 58.755 eV
Resonant well depth = 205.319 eV
Isolated-atom pole: E=7.9944 eV, half-width=0.5774 eV
smooth R=1.2 A, s only: E=4.6446 eV, half-width=4.0449 eV
   E R^2: s only 6.6882, l<=2 6.3991 eV A^2
smooth R=1.6 A, s only: E=2.6466 eV, half-width=1.9888 eV
   E R^2: s only 6.7753, l<=2 6.6506 eV A^2
smooth R=2.0 A, s only: E=1.6920 eV, half-width=1.1681 eV
   E R^2: s only 6.7680, l<=2 6.7055 eV A^2
smooth, phases frozen at 1.6 A, R=1.2 A: E=4.6185 eV
smooth, phases frozen at 1.6 A, R=2.0 A: E=1.6627 eV
smooth at 1.6 A: q=0.0764 -0.0891 i
   ddelta/dk at Re k = -0.1986 A
   local exponent -dlnE/dlnR = 1.9900 (rule: 2)
   E(1.2)/E(2.0): s only 2.7450, l<=2 2.6508
resonant R=1.2 A, s only: E=8.2127 eV, half-width=0.2919 eV
   E R^2: s only 11.8263, l<=2 11.8788 eV A^2
resonant R=1.6 A, s only: E=8.0359 eV, half-width=0.3426 eV
   E R^2: s only 20.5720, l<=2 20.5757 eV A^2
resonant R=2.0 A, s only: E=7.9405 eV, half-width=0.4030 eV
   E R^2: s only 31.7619, l<=2 31.7374 eV A^2
resonant, phases frozen at 1.6 A, R=1.2 A: E=14.2887 eV
resonant, phases frozen at 1.6 A, R=2.0 A: E=5.1439 eV
resonant at 1.6 A: q=-25.1039 +13.2561 i
   ddelta/dk at Re k = 18.6860 A
   local exponent -dlnE/dlnR = 0.0622 (rule: 2)
   E(1.2)/E(2.0): s only 1.0343, l<=2 1.0397
Natoli prediction for E(1.2)/E(2.0) = 2.7778
smooth real-axis peak R=1.2 A: E=6.3304 eV, E R^2=9.1158 eV A^2
smooth real-axis peak R=1.6 A: E=3.3825 eV, E R^2=8.6591 eV A^2
smooth real-axis peak R=2.0 A: E=2.0947 eV, E R^2=8.3789 eV A^2
Small quarter-wave well law: exponent-2 = 0.3980 * a/R
Test a=0.02 A, R=1.6 A: exponent-2 = 0.004806
ALL CHECKS PASSED
```
